# A failing check and its repair

Subject: Kramers' theorem and the 2P term in an electric field.

```python
"""Kramers' theorem and the 2P term in an electric (crystal) field.

Result under test: with T-even H and an odd electron number every level has
even degeneracy. For 2P, H = sum_i e_i (1 - L_i^2) + lam L.S gives three
doublets, the eigenvalues of M_ij = (e_i + lam/2) delta_ij - lam/2.
e_i: principal orbital energies, lam: spin-orbit constant (both cm^-1),
L, S: dimensionless angular momenta, T: time reversal = U K,
K: complex conjugation, g_s: magnitude of the electron spin g factor.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

rng = np.random.default_rng(12)
mu_b = const.value('Bohr magneton') / (const.h * const.c) / 100.0
g_s = abs(const.value('electron g factor'))
cm_to_mev = const.h * const.c * 100.0 / const.e * 1000.0


def angular_momentum(j):
    """Matrices J_x, J_y, J_z from the ladder operators, m descending."""
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


L = [np.kron(a, np.eye(2)).astype(complex) for a in angular_momentum(1)]
S = [np.kron(np.eye(3), a).astype(complex) for a in angular_momentum(0.5)]
LS = sum(a @ b for a, b in zip(L, S))


def field_operator(Q):
    """Electric field on L = 1 for a real symmetric tensor Q."""
    V = np.trace(Q) * np.eye(6, dtype=complex)
    for a in range(3):
        for b in range(3):
            V -= Q[a, b] * (L[a] @ L[b] + L[b] @ L[a]) / 2
    return V


def block(e, lam):
    return np.diag(np.asarray(e) + lam / 2) - lam / 2 * np.ones((3, 3))


def degeneracies(H, tol=1e-7):
    E = np.linalg.eigvalsh(H)
    cuts = np.flatnonzero(np.diff(E) > tol) + 1
    return [len(part) for part in np.split(E, cuts)]


# Time reversal in the 2P space
U = expm(-1j * np.pi * (L[1] + S[1]))
assert np.allclose(U @ U.conj(), -np.eye(6))
for A in L + S:
    assert np.allclose(U @ A.conj() @ U.conj().T, -A)

# A T-even operator never couples psi to T psi; a magnetic one can
W = field_operator(np.diag([700.0, -200.0, 100.0]))
coupling = rng.normal(size=(3, 3)) * 300
for a in range(3):
    for b in range(3):
        W = W + coupling[a, b] * L[a] @ S[b]
even_max, odd_max = 0.0, 0.0
for _ in range(100):
    psi = rng.normal(size=6) + 1j * rng.normal(size=6)
    psi /= np.linalg.norm(psi)
    partner = U @ psi.conj()
    assert abs(np.vdot(partner, psi)) < 1e-12
    even_max = max(even_max, abs(np.vdot(partner, W @ psi)))
    odd_max = max(odd_max, abs(np.vdot(partner, S[0] @ psi)))
    diff = np.vdot(partner, W @ partner) - np.vdot(psi, W @ psi)
    assert abs(diff) < 1e-9
assert even_max < 1e-9 and odd_max > 0.1
assert degeneracies(W) == [2, 2, 2]

# Random field tensors: full six-state spectrum against the 3x3 block
for _ in range(200):
    Q = rng.normal(size=(3, 3)) * 1000
    Q = (Q + Q.T) / 2
    lam_r = rng.choice([-1, 1]) * rng.uniform(50, 2000)
    E6 = np.linalg.eigvalsh(field_operator(Q) + lam_r * LS)
    e_r = np.linalg.eigvalsh(Q)
    E3 = np.linalg.eigvalsh(block(e_r, lam_r))
    assert np.allclose(E6, np.repeat(E3, 2), atol=1e-8)
    d = e_r + lam_r / 2
    low, high = (E6[::2], d) if lam_r > 0 else (d, E6[::2])
    assert np.all(low < high) and np.all(high[:-1] < low[1:])

# Worked example
e = np.array([-3000.0, 500.0, 2500.0])
lam = 400.0
V = field_operator(np.diag(e))
H = V + lam * LS
E6 = np.linalg.eigvalsh(H)
E = E6.reshape(3, 2).mean(axis=1)
pair_gap = np.max(E6[1::2] - E6[::2])
assert pair_gap < 1e-8
pair_sum = e[0] * e[1] + e[0] * e[2] + e[1] * e[2]
cubic = [1, 0, pair_sum - 0.75 * lam**2, -np.prod(e) + lam**3 / 4]
roots = np.sort(np.roots(cubic).real)
assert np.allclose(E, roots, atol=1e-7)


def strong_field(lam_value):
    return np.array([e[i] + lam_value**2 / 4 * sum(
        1 / (e[i] - e[j]) for j in range(3) if j != i) for i in range(3)])


def strong_error(lam_value):
    exact = np.linalg.eigvalsh(V + lam_value * LS)[::2]
    return exact - strong_field(lam_value)


ratio = strong_error(40.0) / strong_error(20.0)
assert np.all(abs(ratio - 8) < 0.5)  # remainder is of third order in lam

# Conditions for three distinct doublets
axial = field_operator(np.diag([-1000.0, -1000.0, 2000.0]))
cases = [('no field, lam = 400', lam * LS, [2, 4]),
         ('axial field, lam = 0', axial, [4, 2]),
         ('axial field, lam = 400', axial + lam * LS, [2, 2, 2]),
         ('axial field, lam = -400', axial - lam * LS, [2, 2, 2]),
         ('example field, lam = 0', V, [2, 2, 2]),
         ('example field, lam = 400', H, [2, 2, 2])]
for name, matrix, expected in cases:
    assert degeneracies(matrix) == expected, name

# Magnetic splitting and g values
d = e + lam / 2
c = np.array([1 / (d - energy) for energy in E])
c /= np.linalg.norm(c, axis=1)[:, None]
g = np.zeros((3, 3))
for k in range(3):
    i, j = [n for n in range(3) if n != k]
    g[:, k] = abs(4 * c[:, i] * c[:, j] + g_s * (2 * c[:, k]**2 - 1))


def magnetic_levels(direction, B=1.0):
    HZ = sum(n * (a + g_s * b) for n, a, b in zip(direction, L, S))
    return np.linalg.eigvalsh(H + mu_b * B * HZ)


split = np.zeros((3, 3))
for k in range(3):
    EB = magnetic_levels(np.eye(3)[k])
    split[:, k] = EB[1::2] - EB[::2]
# Tolerance covers the cubic term in B, of relative size (mu_B B/gap)^2
assert np.allclose(split / mu_b, g, atol=1e-5)
n = np.array([1.0, 2.0, 2.0]) / 3
EB = magnetic_levels(n)
oblique = EB[1::2] - EB[::2]
assert np.allclose(oblique, mu_b * np.sqrt(g**2 @ n**2), atol=1e-5)
assert np.min(np.diff(EB)) > 1e-3

# Interacting electrons in three orbitals without spatial symmetry
modes = 6
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
ann = []
for p in range(modes):
    op = np.eye(1)
    for q in range(modes):
        op = np.kron(op, sign if q < p else lower if q == p else np.eye(2))
    ann.append(op)


def one_body(h):
    return sum(h[p, q] * ann[p].T @ ann[q]
               for p in range(modes) for q in range(modes))


pauli = [2 * a for a in angular_momentum(0.5)]
A = rng.normal(size=(3, 3))
h = np.kron(A + A.T, np.eye(2)).astype(complex)
for s in pauli:
    B = rng.normal(size=(3, 3))
    h += np.kron(0.5j * (B - B.T), s)
HF = one_body(h)
dens = [ann[2*i].T @ ann[2*i] + ann[2*i+1].T @ ann[2*i+1] for i in range(3)]
for i in range(3):
    for j in range(i, 3):
        HF = HF + rng.uniform(0.5, 2.0) * dens[i] @ dens[j]
number = np.rint(np.diag(sum(dens))).astype(int)
UF = expm(-1j * np.pi * one_body(np.kron(np.eye(3), pauli[1] / 2)))
assert np.allclose(UF @ UF.conj(), np.diag((-1.0)**number))
assert np.allclose(UF @ HF.conj() @ UF.conj().T, HF)
counts = []
for N in range(1, 6):
    idx = np.flatnonzero(number == N)
    degs = degeneracies(HF[np.ix_(idx, idx)], tol=1e-8)
    assert set(degs) == ({2} if N % 2 else {1})
    counts.append((N, len(idx), len(degs), max(degs)))

# Output
print('2P example: e_x, e_y, e_z =', e, 'cm^-1; lam =', lam, 'cm^-1')
print('Doublet energies (cm^-1):', np.round(E, 3))
print('Roots of the cubic (cm^-1):', np.round(roots, 3))
print('d_i = e_i + lam/2 (cm^-1):', d)
print('Strong-field formula (cm^-1):', np.round(strong_field(lam), 3))
print('Exact minus strong-field (cm^-1):', np.round(strong_error(lam), 3))
print('Error ratio, lam = 40 to lam = 20:', np.round(ratio, 3))
print('Gaps between doublets (cm^-1):', np.round(np.diff(E), 3))
print('Gaps between doublets (meV):', np.round(np.diff(E) * cm_to_mev, 3))
print(f'Largest gap inside a doublet: {pair_gap:.1e} cm^-1 (rounding)')
print('Distortion scale and its three doublet energies (cm^-1):')
for scale in (0.0, 0.1, 1.0, 10.0):
    Es = np.linalg.eigvalsh(scale * V + lam * LS)
    assert np.max(Es[1::2] - Es[::2]) < 1e-7
    print(f'  {scale:4.1f}:', ' '.join(f'{x:11.3f}' for x in Es[::2]))
print('Degeneracies, lowest level first (lam in cm^-1):')
for name, matrix, _ in cases:
    print(f'  {name}:', degeneracies(matrix))
print('Axial field above: e = (-1000, -1000, 2000) cm^-1')
print(f'Bohr magneton: {mu_b:.6f} cm^-1/T; g_s = {g_s:.6f}')
print('Doublet: weights c_x^2 c_y^2 c_z^2 | |g_x| |g_y| |g_z|')
for r in range(3):
    print(f'  {r + 1}:', ' '.join(f'{x:.5f}' for x in c[r]**2), '|',
          ' '.join(f'{x:.4f}' for x in g[r]))
print('Splitting at 1 T along x, y, z (cm^-1):')
for r in range(3):
    print(f'  doublet {r + 1}:', ' '.join(f'{x:.4f}' for x in split[r]))
print('Splitting at 1 T along (1,2,2)/3 (cm^-1):', np.round(oblique, 4))
print(f'Largest |<T psi|W|psi>|, W electric: {even_max:.1e} cm^-1')
print(f'Largest |<T psi|S_x|psi>|: {odd_max:.3f} (dimensionless)')
print('Three-orbital model: electrons, states, levels, degeneracy')
for row in counts:
    print('  %d %3d %3d %2d' % row)
print('all tests passed')
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 191, in <module>
    assert set(degs) == ({2} if N % 2 else {1})
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed assertion required every level of the three-orbital model to be single for even electron numbers, but the repulsion there contained only products of orbital occupations. Such a repulsion is unchanged when the spin is rotated separately in each orbital, and with three orbitals this leaves one hidden conserved spin component, which keeps some two-electron levels paired; Kramers' theorem itself is not at fault. The model now also has repulsion terms that move electrons between orbitals, which removes the hidden symmetry, and the original assertion and its tolerance are unchanged. The old repulsion is kept as an added test, which checks the diagnosis by requiring exactly three pairs and nine single levels for two electrons.

Diff:

```diff
@@ -176,19 +176,40 @@
     B = rng.normal(size=(3, 3))
     h += np.kron(0.5j * (B - B.T), s)
-HF = one_body(h)
 dens = [ann[2*i].T @ ann[2*i] + ann[2*i+1].T @ ann[2*i+1] for i in range(3)]
+H_density = one_body(h)
 for i in range(3):
     for j in range(i, 3):
-        HF = HF + rng.uniform(0.5, 2.0) * dens[i] @ dens[j]
+        H_density = H_density + rng.uniform(0.5, 2.0) * dens[i] @ dens[j]
+# Squares of real spin-free one-electron operators add exchange and pair
+# transfer between orbitals, as a general Coulomb repulsion does.
+HF = H_density.copy()
+for _ in range(3):
+    X = rng.normal(size=(3, 3))
+    charge = one_body(np.kron((X + X.T) / 2, np.eye(2)))
+    HF = HF + 0.3 * charge @ charge
 number = np.rint(np.diag(sum(dens))).astype(int)
 UF = expm(-1j * np.pi * one_body(np.kron(np.eye(3), pauli[1] / 2)))
 assert np.allclose(UF @ UF.conj(), np.diag((-1.0)**number))
-assert np.allclose(UF @ HF.conj() @ UF.conj().T, HF)
+for matrix in (H_density, HF):
+    assert np.allclose(UF @ matrix.conj() @ UF.conj().T, matrix)
+
+
+def sector_degeneracies(matrix, N):
+    idx = np.flatnonzero(number == N)
+    return degeneracies(matrix[np.ix_(idx, idx)], tol=1e-8)
+
+
 counts = []
 for N in range(1, 6):
-    idx = np.flatnonzero(number == N)
-    degs = degeneracies(HF[np.ix_(idx, idx)], tol=1e-8)
+    degs = sector_degeneracies(HF, N)
     assert set(degs) == ({2} if N % 2 else {1})
-    counts.append((N, len(idx), len(degs), max(degs)))
+    counts.append((N, sum(degs), len(degs), max(degs)))
+
+# With occupation products alone, separate spin rotations in the orbitals
+# leave one conserved spin component; its values +1 and -1 are paired by T.
+hidden = sector_degeneracies(H_density, 2)
+assert sorted(hidden) == [1] * 9 + [2] * 3
+for N in (1, 3, 5):
+    assert all(x % 2 == 0 for x in sector_degeneracies(H_density, N))
 
 # Output
@@ -226,3 +247,5 @@
 for row in counts:
     print('  %d %3d %3d %2d' % row)
+print('Two electrons, occupation-product repulsion only:',
+      hidden.count(1), 'single levels,', hidden.count(2), 'pairs')
 print('all tests passed')
```

Output now:

```
2P example: e_x, e_y, e_z = [-3000.   500.  2500.] cm^-1; lam = 400.0 cm^-1
Doublet energies (cm^-1): [-3019.476   493.828  2525.648]
Roots of the cubic (cm^-1): [-3019.476   493.828  2525.648]
d_i = e_i + lam/2 (cm^-1): [-2800.   700.  2700.]
Strong-field formula (cm^-1): [-3018.701   491.429  2527.273]
Exact minus strong-field (cm^-1): [-0.775  2.4   -1.625]
Error ratio, lam = 40 to lam = 20: [7.977 8.027 8.056]
Gaps between doublets (cm^-1): [3513.304 2031.82 ]
Gaps between doublets (meV): [435.594 251.914]
Largest gap inside a doublet: 0.0e+00 cm^-1 (rounding)
Distortion scale and its three doublet energies (cm^-1):
   0.0:    -400.000     200.000     200.000
   0.1:    -487.837     106.037     381.800
   1.0:   -3019.476     493.828    2525.648
  10.0:  -30001.878    4999.166   25002.713
Degeneracies, lowest level first (lam in cm^-1):
  no field, lam = 400: [2, 4]
  axial field, lam = 0: [4, 2]
  axial field, lam = 400: [2, 2, 2]
  axial field, lam = -400: [2, 2, 2]
  example field, lam = 0: [2, 2, 2]
  example field, lam = 400: [2, 2, 2]
Axial field above: e = (-1000, -1000, 2000) cm^-1
Bohr magneton: 0.466864 cm^-1/T; g_s = 2.002319
Doublet: weights c_x^2 c_y^2 c_z^2 | |g_x| |g_y| |g_z|
  1: 0.99507 0.00346 0.00147 | 1.9916 1.8357 1.7616
  2: 0.00387 0.98751 0.00862 | 1.6177 1.9292 2.2150
  3: 0.00106 0.00903 0.98991 | 2.3762 2.0958 1.9743
Splitting at 1 T along x, y, z (cm^-1):
  doublet 1: 0.9298 0.8570 0.8224
  doublet 2: 0.7552 0.9007 1.0341
  doublet 3: 1.1094 0.9785 0.9217
Splitting at 1 T along (1,2,2)/3 (cm^-1): [0.8504 0.9483 0.9695]
Largest |<T psi|W|psi>|, W electric: 1.4e-13 cm^-1
Largest |<T psi|S_x|psi>|: 0.467 (dimensionless)
Three-orbital model: electrons, states, levels, degeneracy
  1   6   3  2
  2  15  15  1
  3  20  10  2
  4  15  15  1
  5   6   3  2
Two electrons, occupation-product repulsion only: 9 single levels, 3 pairs
all tests passed
```
